Why buried short-wavelength charge in a gate dielectric barely reaches the channel

**The decision: how much lateral detail to keep**

A device calculation with charge in the high-k film must settle how finely that charge is resolved along the channel. Smearing it into a uniform sheet is cheap but removes every lateral fluctuation. Resolving it on the atomic scale is expensive, and most of the detail may never reach the carriers. The choice rests on one function: the potential produced at the channel interface by a charge pattern of a given lateral wavelength.

For a pattern buried at distance d from the channel, this function contains a factor exp(−2πd/λ) once the wavelength λ is short. The word "buried" is essential, because a pattern at the channel interface has d = 0 and no such protection. Nor is the metal gate the cause of the exponential. The gate mainly suppresses long waves.

**Model and equation for one harmonic**

Let z point from the gate towards the channel. An ideal metal gate ends at z = 0. Below it lie a high-k film of thickness t_h and permittivity ε_h, an interlayer of thickness t_i and permittivity ε_i, and a deep semiconductor of permittivity ε_s. The channel interface is at T = t_h + t_i. The semiconductor is at first free of mobile carriers, as a model of a channel well below threshold. Permittivities are absolute, with ε = Kε₀.

A sheet at depth z₀ inside the high-k film carries the charge per area s cos(qx), with q = 2π/λ. Its distance from the channel is d = T − z₀. Poisson's equation is linear, so the bias and any uniform charge can be solved separately, and the pattern's own potential vanishes on the gate.

The layers do not vary along x. Inserting Φ = φ(z) cos(qx) into ∇·(ε∇Φ) = −ρ therefore gives an equation in which each term has the same factor cos(qx):

(εφ′)′ − εq²φ = −s δ(z − z₀).  (1)

No other harmonic is excited. For a pattern varying along both lateral directions the same equation holds with q² = q_x² + q_y².

Away from the sheet, φ″ = q²φ. This is the root of the effect: without local charge, the lateral curvature −q²φ must be cancelled by an equal and opposite vertical curvature. The solutions are exp(±qz), so a pattern that varies rapidly sideways must also vary rapidly in depth.

The potential φ and the flux εφ′ are continuous at the material boundaries. Integrating (1) across the sheet gives

ε_h[φ′(z₀⁻) − φ′(z₀⁺)] = s.  (2)

In the semiconductor φ decays as exp[−q(z − T)], so just above the channel interface εφ′ = −ε_s qφ.

**A single slab, solved in full**

First let the interlayer have the permittivity of the high-k film, ε_i = ε_h = ε. Between gate and sheet, the solution that vanishes at the gate is A sinh(qz). Between sheet and channel, write φ = B v(z), with

v(z) = cosh q(T − z) + (ε_s/ε) sinh q(T − z).

At z = T this gives v = 1 and εv′ = −ε_s q, as required, so B is the wanted interface potential. Continuity at the sheet and condition (2) read

A sinh qz₀ = B v(z₀),
εqA cosh qz₀ + εqB[sinh qd + (ε_s/ε) cosh qd] = s.

Multiply the second line by sinh qz₀ and replace A sinh qz₀ by B v(z₀):

εqB{cosh qd cosh qz₀ + sinh qd sinh qz₀ + (ε_s/ε)[sinh qd cosh qz₀ + cosh qd sinh qz₀]} = s sinh qz₀.

Since d + z₀ = T, the addition theorems reduce the braces to cosh qT + (ε_s/ε) sinh qT. Hence

φ(T) = s sinh(qz₀) / {q[ε cosh qT + ε_s sinh qT]}.  (3)

The numerator grows as exp(qz₀) and the denominator as exp(qT). Their quotient leaves exp(−qd).

**The high-k stack**

For two layers, let u(z) solve the source-free equation and vanish at the gate, with u = sinh qz in the high-k film. Let v(z) be the solution that matches the decaying wave in the semiconductor, with v(T) = 1. The combination

W = ε(u′v − uv′)

is independent of z. Its derivative is (εu′)′v − u(εv′)′, since the terms in u′v′ cancel. Both remaining terms equal εq²uv, and their difference is zero.

Write φ = αu above the sheet and φ = βv below it. Continuity gives αu(z₀) = βv(z₀), and the jump gives ε_h(αu′ − βv′) = s at z₀. Multiplying the jump by u(z₀) and eliminating α yields βW = s u(z₀). Therefore

G(q) ≡ φ(T)/s = u(z₀)/W.

To evaluate W at T, set a = qt_h and b = qt_i. At depth y inside the interlayer,

u = sinh a cosh qy + C sinh qy.

Flux continuity at y = 0 requires ε_i qC = ε_h q cosh a, so C = (ε_h/ε_i) cosh a. At y = t_i,

u(T) = sinh a cosh b + (ε_h/ε_i) cosh a sinh b,
ε_i u′(T)/q = ε_h cosh a cosh b + ε_i sinh a sinh b.

Because v(T) = 1 and εv′(T) = −ε_s q, W = ε_i u′(T) + ε_s q u(T) = qD, and the result is

G(q) = sinh(qz₀)/(qD),
D = ε_h cosh a cosh b + ε_i sinh a sinh b + ε_s u(T).  (4)

As a separate check, Poisson's equation was solved on a two-dimensional grid for the stack of the example below, with harmonics of 6 nm and 3 nm present together. Both interface amplitudes agreed with (4) to within 1%.

**Long waves, short waves and everything between**

For small q, sinh qz₀ ≈ qz₀ and D ≈ ε_h + qε_s[t_h + (ε_h/ε_i)t_i]. Thus

G ≈ (z₀/ε_h)[1 − qε_s(t_h/ε_h + t_i/ε_i)].  (5)

The limit z₀/ε_h is that of a capacitor between sheet and gate. The interlayer drops out because no flux crosses it. The first correction appears when the semiconductor begins to take flux.

For short waves, with qz₀ and qt_i both large, replace each hyperbolic function by half its growing exponential:

D ≈ ¼ exp(qT)[ε_h + ε_i + ε_s + ε_sε_h/ε_i]
 = ¼ exp(qT)(ε_h + ε_i)(ε_i + ε_s)/ε_i.

With sinh qz₀ ≈ ½ exp(qz₀), this gives

G ≈ 2ε_i exp(−qd)/[q(ε_h + ε_i)(ε_i + ε_s)].  (6)

Permittivities set the prefactor; distance sets the exponent. Reduction relative to the long-wave limit is stronger than exp(−qd) here, because the prefactor also falls as 1/q.

The decrease between the limits is monotonic. Differentiate (1) with respect to q² and call the derivative ψ:

(εψ′)′ − εq²ψ = εφ.

This is the original problem with charge density −εφ. Let G(z,z′) be the potential at z due to a unit sheet at z′. Then

dG/d(q²) = −∫ ε(z) G(T,z) G(z,z₀) dz < 0,

where the integral runs over the stack and the semiconductor. Each G(z,z′) is a product of u at the point nearer the gate and v at the other, divided by W. All three are positive, which fixes the sign.

**Where the field lines go**

Integrate (1) from gate to channel and rearrange:

s = ε_hφ′(0) + ε_s qφ(T) + q²∫₀ᵀ εφ dz.  (7)

Consider the positive half-stripe |x| < λ/4, whose charge is 2s/q per unit length. The first term of (7), divided by s, is the share of its flux that ends on the gate. The second is the share entering the semiconductor. The third crosses the planes x = ±λ/4 inside the dielectric, towards the negative stripes: the lateral field there is qφ, the two planes carry 2q∫εφ dz, and division by 2s/q gives q²∫εφ dz/s.

The gate share follows from W evaluated at the gate, where u = 0 and u′ = q, so W = ε_h q v(0). Since φ = u(z)v(z₀)s/W above the sheet, the share is

ε_hφ′(0)/s = v(z₀)/v(0).

For short waves this ratio falls exponentially with z₀, and the semiconductor share ε_s qG falls with d. Nearly all the flux then closes sideways. The channel sees little because positive and negative stripes terminate each other's field lines before they reach it.

**What the gate contributes**

To isolate the gate, replace it by more high-k material and keep everything else fixed. The upper solution becomes u = exp(qz) instead of sinh qz = ½exp(qz)[1 − exp(−2qz)]. At short wavelength the gate thus multiplies the response by about 1 − exp(−2qz₀), with further corrections of relative order exp(−2qt_h). The subtracted term is the opposite image charge behind the gate, which is too far away to matter.

At long wavelength the gate-free response tends to 1/[q(ε_h + ε_s)] and grows without limit, whereas the gated response saturates at z₀/ε_h. The gate removes the long-wave divergence.

**How large: a TiN-gated stack**

Take rough, typical values for a TiN-gated high-k transistor: relative permittivities 20, 3.9 and 11.7 for high-k film, interlayer and channel, t_h = 2.5 nm and t_i = 0.8 nm. The sheet lies at z₀ = 1.5 nm, so d = 1.8 nm. The amplitude is s = 0.20 μC/cm², or 1.2 × 10¹² elementary charges per cm². The long-wave limit is

s z₀/ε_h = (2.0 × 10⁻³ C/m²)(1.5 × 10⁻⁹ m)/(20ε₀) = 16.9 mV.

At fixed amplitude, the interface potential is:

λ = 100 nm: 13.5 mV
λ = 30 nm: 8.3 mV
λ = 10 nm: 2.3 mV
λ = 5 nm: 0.40 mV
λ = 2 nm: 0.0053 mV

The response falls to one tenth of its long-wave limit at λ = 8.6 nm. At 10 nm it is 0.135 of that limit, although exp(−qd) is 0.32; the exponential alone is a poor estimate there. At 2 nm, q = 3.14 nm⁻¹ and exp(−qd) = 0.0035. Equation (6) gives

2(3.9)(0.0035)(2.0 × 10⁻³)/[(3.14 × 10⁹)ε₀(23.9)(15.6)] V = 0.0053 mV,

in SI units, in agreement with the full expression.

The flux shares show the mechanism. At 100 nm, 95% of the half-stripe's flux ends on the gate and 1% closes sideways in the dielectric. At 10 nm the figures are 44% and 48%; at 2 nm they are 0.9% and 99%. The semiconductor share is not monotonic: 4.4% at 100 nm, 9.0% at 30 nm and 0.09% at 2 nm. It equals ε_s qG, which rises with q as long as G falls more slowly than 1/q, and falls once G drops faster than that.

Without the gate, the 100 nm pattern would give 97 mV instead of 13.5 mV. The 2 nm result would change by less than 0.01%.

Now move the 2 nm pattern to the channel interface. The same Wronskian argument gives G = u(T)/W. For short waves ε_i u′(T) ≈ ε_i q u(T), so

G ≈ 1/[q(ε_i + ε_s)].

The potential is 4.6 mV, about 870 times that of the buried pattern. The exponential protection needs distance as well as a short wavelength; at the interface only the decrease as 1/q remains.

**Random charges still matter**

A point charge contains all lateral wavelengths. For uncorrelated charges of mean density N, divide the plane into small cells of area dA. The number in each cell has variance N dA, and the cells are independent, so their variances add:

⟨δΦ²⟩ = N∫Φ₁² d²r,

where Φ₁ is the interface potential of one charge. Its Fourier transform is eG(q), with e the elementary charge. Parseval's theorem and integration over the angle of q give

⟨δΦ²⟩ = Ne² ∫₀^∞ G(q)² q dq/(2π).  (8)

For N = 10¹² cm⁻² in the same plane, the rms potential is 8.3 mV. The mean shift is 16.94 mV × 1.0/1.248 = 13.6 mV, so the fluctuation is not a small correction. Wavelengths below 5 nm supply 0.7% of the variance, those below 10 nm supply 11%, and those below 30 nm supply 62%. At this density the distribution is skewed rather than Gaussian, since a single charge gives a peak of 23 mV directly below it. These are fluctuations at a point; a threshold voltage is set by the whole channel, over which they partly average out.

**What real stacks change**

A single charged plane and a perfect cosine are idealizations. At λ = 2 nm one positive half-stripe holds one elementary charge per roughly 130 nm of its length. The cosine is therefore a Fourier component of discrete charge, not a realistic arrangement by itself. The following corrections are taken one at a time.

Channel carriers are the largest correction sized here for long waves. A local screening layer placed exactly at the channel interface adds its capacitance per area C to the interface condition, so that qD in (4) becomes qD + C u(T). A two-dimensional subband with two valleys has the density of states g = 2m/(πħ²), spin included. With the chemical potential μ measured from its edge it holds n = g k_BT ln[1 + exp(μ/k_BT)] carriers per area, so C = e² dn/dμ = e²g{1 − exp[−n/(g k_BT)]}. For 10¹³ carriers per cm² at 300 K in one subband (mass 0.19 electron masses, two valleys), C = 23 μF/cm². The potential is multiplied by 0.13 at 100 nm, 0.30 at 10 nm and 0.65 at 2 nm. The last factor strongly overstates screening. At 2 nm, q is far above twice the Fermi wavevector, 1.1 nm⁻¹, and an ideal two-dimensional electron gas then responds with less than a tenth of the local estimate, so the factor is close to one. Carriers centred below the interface reduce the interface potential less than these factors say, because for long waves the semiconductor above them acts as a capacitance in series with C. A real Si(100) inversion layer at this density and temperature is also not a single subband. A self-consistent effective-mass estimate puts roughly 70% of the carriers in the lowest subband, centred 1.5 to 2 nm deep, with a long-wave capacitance of 8 to 9 μF/cm²; the 100 nm factor is then near 0.3 rather than 0.13, and the amplitude near 4 mV. With the layer at the interface, the screened 100 nm amplitude is 1.7 mV, well below the thermal voltage of 26 mV, which supports the linear treatment. The contrast between long and short waves is thus weaker in a conducting channel.

Field penetration into TiN acts the other way. A hard-edged free-electron estimate with a rough density of 5 × 10²² cm⁻³ gives a screening length of 0.06 nm. For long waves, flux continuity at the metal edge makes this equivalent to 20 × 0.06 = 1.2 nm of extra high-k film. The potential rises by 73% at 100 nm and 18% at 10 nm, but by only 0.01% at 2 nm; the rms potential of the random charges rises from 8.3 to about 12 mV. The estimate omits electron spill-out and bound-electron polarization, so it indicates a sensitivity, not a prediction for TiN.

At a depth of 1 nm below the interface the potential carries a further factor exp(−q × 1 nm): 0.94 at 100 nm, 0.53 at 10 nm and 0.043 at 2 nm. A carrier layer with this mean depth averages exp(−qz) over its spread, and the part nearest the interface dominates for short waves. For a density proportional to z² exp(−3z/z̄), with z now measured from the interface and z̄ = 1 nm, the average is (1 + qz̄/3)⁻³, or 0.12 at 2 nm. Averaged over this profile, the rms potential of the random charges falls from 8.3 to about 6.3 mV. A grounded body 30 nm below the channel interface lowers the 100 nm result by 0.9%.

At 2 nm the use of bulk permittivities is itself doubtful, since the wavelength spans only a few atomic spacings. Halving the high-k permittivity raises the result by a factor of 1.7, without changing the exponent. The pattern's normal field in the interlayer cannot exceed s/ε_i = 0.58 MV/cm, because normal flux decreases away from the sheet. That bound is far below a rough oxide breakdown field of 10 MV/cm, though the bias field must be added. It holds for the smooth cosine only: directly below a single elementary charge in the same plane, the field at the top of the interlayer is about 1.2 MV/cm. Leakage and charge motion lie outside this static model.

**What to do in a calculation**

Locate the charge in depth before refining it laterally. In the short-wave regime, moving a pattern 0.1 nm towards the channel multiplies its effect by exp(0.1 nm × q), or 1.37 at λ = 2 nm. For a fixed lateral pattern spread through the high-k film, integrate (4) over z₀, weighted by the charge at each depth. For random charges that are also independent in depth, the variances add instead, so integrate (8) over z₀ with the density at each depth. For charge in the interlayer, use u(z₀)/W with the interlayer form of u.

Choose the lateral cutoff from (8), not from the spacing of the charges. For the example's plane and a carrier-free channel, dropping wavelengths below 5 nm lowers the rms potential by about 0.35%. A mesh must still represent the retained 5 nm waves with several points per period. Repeat the estimate when charge lies closer to the channel or when carriers screen the long waves, since both raise the relative weight of short ones.

Do not replace random charge by its lateral average if fluctuations are wanted: that keeps the 13.6 mV mean and discards the 8.3 mV rms. For charge at the channel interface, keep the short waves, because there they are reduced only as 1/q. For point charges at the interface the integral in (8) then diverges logarithmically at large q, so the cutoff must come from the finite size of the charge or the depth of the carriers. The numerical output below lists the wavelengths and the main corrections.

Computed results

```
relative permittivities: high-k 20.0, interlayer 3.9, channel 11.7
high-k thickness 2.50 nm; interlayer 0.80 nm
sheet depth 1.50 nm; distance to channel 1.80 nm
charge amplitude 0.20 uC/cm2 = 1.248e+12 charges/cm2
long-wave potential limit 16.941 mV
wavelength nm | q 1/nm | potential mV | ratio to long limit | exp(-qd)
 100.0 | 0.0628 | 13.46206 | 0.79464 | 0.89306
  30.0 | 0.2094 | 8.29897 | 0.48987 | 0.68592
  10.0 | 0.6283 | 2.29258 | 0.13533 | 0.32272
   5.0 | 1.2566 | 0.40021 | 0.02362 | 0.10415
   3.0 | 2.0944 | 0.05254 | 0.00310 | 0.02305
   2.0 | 3.1416 | 0.00528 | 0.00031 | 0.00350
wavelength nm | flux shares: gate, semiconductor, sideways in dielectric
 100.0 | 0.94568, 0.04381, 0.01051
  30.0 | 0.81182, 0.09003, 0.09815
  10.0 | 0.44106, 0.07461, 0.48433
   5.0 | 0.15946, 0.02605, 0.81449
   3.0 | 0.04365, 0.00570, 0.95065
   2.0 | 0.00899, 0.00086, 0.99015
wavelength nm | potential without gate mV | ratio with gate/without
 100.0 | 96.58836 | 0.13938
  30.0 | 20.38822 | 0.40705
  10.0 | 2.76837 | 0.82814
   5.0 | 0.41014 | 0.97579
   3.0 | 0.05264 | 0.99811
   2.0 | 0.00528 | 0.99992
wavelength for one tenth of long-wave response 8.593 nm
short-wave formula at 2 nm 0.00527 mV
same pattern at channel interface, 2 nm wavelength 4.599 mV
interface/buried potential ratio at 2 nm 871.5
random charge density 1.0e+12 1/cm2; rms potential 8.283 mV
random variance from wavelengths below 3 nm: 0.021 %
random variance from wavelengths below 5 nm: 0.696 %
random variance from wavelengths below 10 nm: 11.083 %
random variance from wavelengths below 30 nm: 62.460 %
TiN rough electron density 5.0e+22 1/cm3; screening length 0.0604 nm
channel carriers 1.0e+13 1/cm2; mass 0.19 m0; valleys 2; T 300 K
carrier capacitance 23.21 uF/cm2
twice channel Fermi wavevector 1.121 1/nm
grounded body depth 30 nm; channel charge depth 1.0 nm
potential ratios to ideal model at wavelengths 100, 10, 2 nm:
  TiN screening: 1.7260, 1.1784, 1.0001
  channel carriers: 0.1260, 0.3045, 0.6520
  grounded body: 0.9909, 1.0000, 1.0000
  channel charge depth: 0.9391, 0.5335, 0.0432
ratio at 2 nm if high-k permittivity is halved 1.718
upper bound on pattern's normal field in interlayer 0.579 MV/cm
thermal voltage at 300 K: 25.85 mV
```
